Dear colleague,

The subthreshold swing of your silicon MOSFET gives the interface-trap density through a capacitive divider multiplied by an energy $w$. Between 4.2 and 77 K, $w$ need not be $kT$. With an exponential band tail it stops falling on cooling, and the extraction must use the same $w$. Here is the derivation.

## Premises

The device is an n-channel transistor with grounded source and body. All charges and capacitances are per unit area, $q>0$ is the elementary charge, and $D_{it}$ counts traps per unit area and energy.

1. The drain voltage is small and fixed, so one Fermi level $E_F$ describes the channel. The current is $I=Kn$, where $n$ is the sheet density of channel electrons, tail states included. $K$ depends neither on gate voltage nor on stress.
2. Let $E$ be measured from the conduction-band edge at the surface, and let $u$ be the position of $E_F$ on this scale. Raising the surface potential $\psi$ lowers the edge, so $du=q\,d\psi$.
3. The channel density of states is $g(E)=g_0$ for $E>0$ and $g(E)=g_0e^{E/W}$ for $E<0$, with tail width $W$. Stress leaves $g_0$, $W$ and the doping unchanged.
4. Interface traps carry no current. Their occupation follows the Fermi function $f(E)=1/(1+e^{(E-u)/kT})$ at every gate voltage. Their density is uniform where $-\partial f/\partial E$ contributes.
5. In weak inversion the channel charge $-qn$ is left out of the gate balance.

## The capacitive divider

Gauss's law across the oxide gives

$$V_G=V_0+\psi-\frac{Q_d(\psi)+Q_{it}(\psi)+Q_{ot}}{C_{ox}},$$

where $V_0$ is constant and $Q_{ot}$ is the oxide charge referred to the interface, independent of $\psi$.

For a uniformly charged depletion layer of acceptor density $N_A$ and depth $x_d$, Poisson's equation gives $\psi=qN_Ax_d^2/(2\varepsilon_s)$, while $Q_d=-qN_Ax_d$. Hence

$$C_d\equiv-\frac{dQ_d}{d\psi}=\frac{qN_A}{qN_Ax_d/\varepsilon_s}=\frac{\varepsilon_s}{x_d}.$$

The number of trapped electrons changes with Fermi level by $\int D_{it}(-\partial f/\partial E)\,dE=D_{it}$, because the integral of $-\partial f/\partial E$ is 1. Each electron carries $-q$, and $du=q\,d\psi$, so

$$-\frac{dQ_{it}}{d\psi}=q^2D_{it}.$$

Differentiating the gate balance gives

$$m\equiv\frac{dV_G}{d\psi}=1+\frac{C_d+q^2D_{it}}{C_{ox}}.$$

## From surface potential to current

Define $w=n/(dn/du)$. Then $d\ln I/d\psi=q/w$, and the swing $S=dV_G/d\log_{10}I$ becomes

$$\boxed{S=\ln 10\,\frac{w}{q}\left[1+\frac{C_d+q^2D_{it}}{C_{ox}}\right]}$$

It remains to find $w$. Split $n=n_t+n_b$ into tail and band parts:

$$n_t=g_0\int_{-\infty}^{0}e^{E/W}f\,dE,\qquad n_b=g_0\int_0^\infty f\,dE=g_0kT\ln(1+e^{u/kT}).$$

Since $f$ depends on $E-u$, $\partial f/\partial u=-\partial f/\partial E$. Integrate by parts. The boundary terms vanish because $g\to0$ at the lower end and $f\to0$ at the upper end:

$$\frac{dn}{du}=-\int g\,\frac{\partial f}{\partial E}\,dE=\int\frac{dg}{dE}\,f\,dE=\frac{n_t}{W}.$$

The last step holds because $g$ is continuous, has slope $g/W$ in the tail and is flat in the band. Therefore

$$w=W\left(1+\frac{n_b}{n_t}\right).$$

Three consequences follow.

**Lower bounds.** Since $n_b>0$, $w>W$. Also $\partial f/\partial u=f(1-f)/kT<f/kT$, so $dn/du<n/kT$ and $w>kT$.

**Saturation, $kT<W$.** Take $u<0$. From $\ln(1+y)\le y$, $n_b\le g_0kT\,e^{u/kT}$. For $E\le u$ we have $f\ge1/2$, so $n_t\ge g_0We^{u/W}/2$. Hence

$$0<w-W\le 2kT\exp\left[-|u|\left(\frac1{kT}-\frac1W\right)\right].$$

At fixed $u<0$ the right side vanishes as $T\to0$. If $m$ tends to a finite value $m_0$, the swing therefore tends to $\ln10\,(W/q)\,m_0$, not to zero.

**Thermal limit, $kT>W$.** As $u\to-\infty$, $fe^{-u/kT}$ rises monotonically to $e^{-E/kT}$. By monotone convergence $n_te^{-u/kT}\to g_0WkT/(kT-W)$, while $n_be^{-u/kT}\to g_0kT$. Thus $n_b/n_t\to(kT-W)/W$ and $w\to kT$, which recovers the thermal swing formula.

## Change under stress

Read both swings at the same current $I_1$. By premises 1 and 3, $n$ is then the same before and after stress, and so are $u_1$, $\psi_1$, $w$ and $C_d$. $S$ is linear in $D_{it}$, so for a finite change

$$\boxed{\Delta D_{it}=\frac{C_{ox}\,\Delta S}{q\,\ln10\;w}}$$

Putting $kT$ in place of $w$ multiplies this by $w/kT>1$, so it overstates the size of the change.

## Separating oxide charge

Two further premises are needed. The added traps have uniform density $\Delta D_{it}$ over the energies whose occupation changes between midgap and $u_1$. They are neutral in total when the surface Fermi level is at midgap, where $\psi=\psi_{mg}$.

Moving the Fermi level from midgap to $u_1$ then adds $\Delta D_{it}\,q(\psi_1-\psi_{mg})$ electrons. Let $\Delta N_{ot}$ be the added net number of positive elementary charges in the oxide, referred to the interface. At fixed current the gate balance gives

$$\Delta V_1=-\frac{q\,\Delta N_{ot}}{C_{ox}}+\frac{q^2\Delta D_{it}}{C_{ox}}(\psi_1-\psi_{mg}).$$

The midgap extrapolation performs this subtraction graphically. Extend the straight line of $\log_{10}I$ against $V_G$ from $(V_1,I_1)$ with slope $1/S$, down to the nominal current

$$I_{mg}=I_1\exp\left[-\frac{q(\psi_1-\psi_{mg})}{w}\right].$$

The line reaches it at

$$V_{mg}=V_1-S\log_{10}\frac{I_1}{I_{mg}}=V_1-m(\psi_1-\psi_{mg}).$$

The energy $w$ has cancelled. Since $\Delta m=q^2\Delta D_{it}/C_{ox}$,

$$\boxed{\Delta V_{mg}=\Delta V_1-\frac{q^2\Delta D_{it}}{C_{ox}}(\psi_1-\psi_{mg})=-\frac{q\,\Delta N_{ot}}{C_{ox}}}$$

$I_{mg}$ is a point on the extended line and need not be measured. $C_d$ may vary between midgap and $\psi_1$, because its contribution is the same before and after stress and drops out. The cancellation requires the same $w$ in $I_{mg}$ as in the measured slope.

## Illustration at 4.2 K

Take a model transistor with $C_{ox}=$ 0.01 F/m² and these made-up readings at one fixed current:

| Quantity | Value |
|---|---|
| Swing before stress | 11.6 mV/decade |
| Swing after stress | 13.1 mV/decade |
| Gate-voltage shift $\Delta V_1$ | +50 mV |

The assumed parameters are a tail width $W=$ 4 meV, a Fermi level 20 meV below the band edge at the reading, and a depletion depth of 100 nm. For silicon I use the compiled 300 K values of the dielectric constant, 11.7 (Ioffe Institute), and of the gap, 1.12 eV (Dahvyd Wing 2021). Applying them at 4.2 K is a premise of the model.

**Energy scale.** Here $kT=$ 0.362 meV, and the formula for $w$ gives 4.00 meV. The temperature $W/k$ is 46.4 K, so the device is on the saturated side.

**Traps before stress.** With $C_d=\varepsilon_s/x_d=$ 0.00104 F/m², the swing formula gives $D_{it}=$ 9.73 × 10¹¹ eV⁻¹ cm⁻².

**Added traps.** The change in swing gives $\Delta D_{it}=$ 1.02 × 10¹² eV⁻¹ cm⁻². With $kT$ in place of $w$ the same readings would give 1.12 × 10¹³ eV⁻¹ cm⁻², too large by a factor of 11.1.

**Oxide charge.** Taking midgap as half the gap below the band edge, $\psi_1-\psi_{mg}=$ 0.540 V. The extended line runs down 58.6 decades to $I_{mg}$. The added traps account for +87.9 mV of the shift, which leaves $\Delta V_{mg}=$ −37.9 mV and $\Delta N_{ot}=$ 2.37 × 10¹¹ cm⁻². The positive gate shift thus conceals added positive oxide charge.

**The warm end.** At 77 K, with the same tail and the same Fermi-level position, $kT=$ 6.64 meV exceeds $W$, and $w=$ 7.34 meV. Replacing $w$ by $kT$ there would overstate $\Delta D_{it}$ by a factor of 1.11, smaller than at 4.2 K.